# McConnell's Relation for a C–H Bond from Sigma–Pi Exchange: test program

```python
"""McConnell relation a = Q*rho for a C-H bond pair beside a pi electron.

Result under test (first order in sigma-pi exchange, even bond):
  Q = -A_H*kappa*(K_h-K_s)*(1-h(R)^2/s(R)^2) / (2*(1-S^2)*Delta_T)
h: carbon sp2 hybrid, s: hydrogen 1s, p: carbon pi orbital, R: proton position,
S = <h|s>, K_h = (hp|ph), K_s = (sp|ps), Delta_T: sigma triplet excitation energy,
kappa = (c1-c2)^2 with c1, c2 the natural amplitudes of the bond singlet,
A_H: contact coupling for unit spin density in s, rho: spin density in p.
The formula is compared with complete diagonalization of the model Hamiltonian.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, gammainc
from scipy.sparse import csr_matrix, identity, kron
from pyscf import gto

# ---------- model orbitals (atomic units) and their integrals ----------
zeta_c, zeta_h, bond_length = 1.6, 1.0, 2.0
hop, repulsion = 8.0, 8.0                       # bond parameters t and U, eV
hartree_ev = const.physical_constants['Hartree energy in eV'][0]


def slater_as_gaussians(n, l, zeta):
    """Least-squares Gaussian expansion of r^(n-1) exp(-zeta r)."""
    r = np.linspace(1e-4, 20.0 / zeta, 8000)
    exponents = np.geomspace(0.03, 60.0, 11) * zeta**2
    columns = np.array([gto.gto_norm(l, x) * r**l * np.exp(-x * r**2)
                        for x in exponents]).T
    target = r**(n - 1) * np.exp(-zeta * r)
    coef = np.linalg.lstsq(columns * r[:, None], target * r, rcond=None)[0]
    return [l] + [[float(x), float(c)] for x, c in zip(exponents, coef)]


mol = gto.M(atom=[['C', (0, 0, 0)], ['H', (0, 0, bond_length)]], unit='Bohr',
            basis={'C': [slater_as_gaussians(2, 0, zeta_c),
                         slater_as_gaussians(2, 1, zeta_c)],
                   'H': [slater_as_gaussians(1, 0, zeta_h)]},
            spin=1, verbose=0)
eri = mol.intor('int2e')
overlap_ao = mol.intor('int1e_ovlp')
hybrid = np.array([np.sqrt(1 / 3), 0, 0, np.sqrt(2 / 3), 0])
hydrogen = np.array([0, 0, 0, 0, 1.0])
pi_orbital = np.array([0, 1.0, 0, 0, 0])
pair = [hybrid, hydrogen]
S = hybrid @ overlap_ao @ hydrogen
K_ao = np.array([[np.einsum('a,b,c,d,abcd', x, pi_orbital, y, pi_orbital, eri)
                  for y in pair] for x in pair]) * hartree_ev
K_h, K_s = K_ao[0, 0], K_ao[1, 1]


def radial_integral(k):
    """Slater integral of order k for two n=2 Slater densities, by quadrature."""
    b = 2 * zeta_c

    def integrand(r):
        density = b**5 / 24 * r**4 * np.exp(-b * r)
        inner = gamma(5 + k) / (24 * b**k) * gammainc(5 + k, b * r)
        return 2 * density * inner / r**(k + 1)
    return quad(integrand, 0, 40 / b)[0]


# One-centre exchange from radial quadrature; tolerance covers the Gaussian fit.
K_h_radial = (radial_integral(1) / 9 + 2 * radial_integral(2) / 25) * hartree_ev
assert abs(K_h / K_h_radial - 1) < 2e-3
assert abs(eri[4, 4, 4, 4] / (5 * zeta_h / 8) - 1) < 2e-3
assert K_h > K_s > 0

# Exact Slater amplitudes at the proton, bohr^(-3/2)
radial_c = ((2 * zeta_c)**2.5 / np.sqrt(24) * bond_length
            * np.exp(-zeta_c * bond_length))
h_R = radial_c * (np.sqrt(1 / 3) + np.sqrt(2)) / np.sqrt(4 * np.pi)
s_R = np.sqrt(zeta_h**3 / np.pi)

# Symmetric orthogonalization gives the two sites used in the diagonalization.
w, v = np.linalg.eigh(np.array([[1, S], [S, 1]]))
X = v @ np.diag(w**-0.5) @ v.T
K_sites = X @ K_ao @ X
amp = X @ np.array([h_R, s_R]) / s_R

# ---------- isolated bond pair: triplet energy and natural amplitudes ----------
h1 = np.array([[0, -hop], [-hop, 0]])
H2 = (np.kron(h1, np.eye(2)) + np.kron(np.eye(2), h1)
      + np.diag([repulsion, 0, 0, repulsion]))
energies, states = np.linalg.eigh(H2)
c_nat = np.linalg.eigvalsh(states[:, 0].reshape(2, 2))
kappa = (c_nat[0] - c_nat[1])**2
triplet = np.array([0, 1, -1, 0]) / np.sqrt(2)
gap = triplet @ H2 @ triplet - energies[0]
root = np.sqrt(4 * hop**2 + repulsion**2 / 4)
assert abs(gap - (root - repulsion / 2)) < 1e-10
assert abs(kappa - (1 + repulsion / (2 * root))) < 1e-10

# ---------- derived first-order law ----------
K12 = (K_h - K_s) / (2 * np.sqrt(1 - S**2))
fraction = (-kappa * (K_h - K_s) * (1 - h_R**2 / s_R**2)
            / (2 * (1 - S**2) * gap))            # contact density / s(R)^2


# ---------- many-electron model in Fock space ----------
def annihilators(modes):
    lower = csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    sign = csr_matrix([[1.0, 0.0], [0.0, -1.0]])
    result = []
    for k in range(modes):
        op = identity(1, format='csr')
        for j in range(modes):
            factor = sign if j < k else lower if j == k else identity(2)
            op = kron(op, factor, format='csr')
        result.append(op)
    return result


def excitation(c, i, j, down_sign=1):
    return (c[2 * i].T @ c[2 * j]
            + down_sign * c[2 * i + 1].T @ c[2 * j + 1])


def exchange_operator(c, K):
    """Two-electron terms with integrals (ip|jp); orbital 2 is carbon p."""
    B = [excitation(c, i, 2) + excitation(c, 2, i) for i in range(2)]
    total = 0 * B[0]
    for i in range(2):
        for j in range(2):
            one_body = excitation(c, i, j)
            if i == j:
                one_body = one_body + excitation(c, 2, 2)
            total = total + 0.5 * K[i, j] * (B[i] @ B[j] - one_body)
    return total


def diagonalize(pi_matrix, pi_electrons, scale, K=K_sites, pi_repulsion=0.0):
    """Ground state with M=1/2: contact fraction, p spin, hybrid-site spin."""
    n_orb = 2 + len(pi_matrix)
    c = annihilators(2 * n_orb)
    number = [op.T @ op for op in c]
    H = -hop * (excitation(c, 0, 1) + excitation(c, 1, 0))
    for i in range(n_orb):
        u = repulsion if i < 2 else pi_repulsion
        H = H + u * number[2 * i] @ number[2 * i + 1]
    for i in range(len(pi_matrix)):
        for j in range(len(pi_matrix)):
            H = H + pi_matrix[i][j] * excitation(c, i + 2, j + 2)
    H = H + scale * exchange_operator(c, K)
    n_up = sum(number[0::2]).diagonal()
    n_down = sum(number[1::2]).diagonal()
    electrons = 2 + pi_electrons
    keep = np.where((n_up == (electrons + 1) // 2)
                    & (n_down == (electrons - 1) // 2))[0]
    vec = np.linalg.eigh(H[keep][:, keep].toarray())[1][:, 0]

    def mean(op):
        return vec @ (op[keep][:, keep] @ vec)
    assert abs(mean(sum(number[:4])) - 2) < 0.05   # bond keeps its two electrons
    contact = sum(amp[i] * amp[j] * mean(excitation(c, i, j, -1))
                  for i in range(2) for j in range(2))
    return (contact, mean(excitation(c, 2, 2, -1)),
            mean(excitation(c, 0, 0, -1)))


# Spin form of exchange, tested where p holds exactly one electron.
c3 = annihilators(6)
spin_form = 0 * excitation(c3, 0, 0)
for i in range(2):
    for j in range(2):
        dot = (0.5 * (c3[2*i].T @ c3[2*j+1] @ c3[5].T @ c3[4]
                      + c3[2*i+1].T @ c3[2*j] @ c3[4].T @ c3[5])
               + 0.25 * excitation(c3, i, j, -1) @ excitation(c3, 2, 2, -1))
        spin_form = spin_form - K_sites[i, j] * (
            0.5 * excitation(c3, i, j) @ excitation(c3, 2, 2) + 2 * dot)
single = np.where(excitation(c3, 2, 2).diagonal() == 1)[0]
difference = (exchange_operator(c3, K_sites) - spin_form)[single][:, single]
assert np.max(np.abs(difference.toarray())) < 1e-10

# Weak exchange: the first-order law must hold for every pi spin density.
weak = 1e-4
pi_hop = 2.5
two_site = [[[0, -pi_hop], [-pi_hop, d]] for d in (3.0, 0.0, -3.0)]
three_site = [[0, -pi_hop, -pi_hop], [-pi_hop, 0, 0], [-pi_hop, 0, 0]]
cases = [([[0.0]], 1, 0.0)] + [(m, 1, 0.0) for m in two_site]
cases.append((three_site, 3, 5.0))
weak_results = []
for matrix, count, u_pi in cases:
    contact, rho, hybrid_spin = diagonalize(matrix, count, weak,
                                            pi_repulsion=u_pi)
    ratio = contact / (weak * fraction * rho)
    assert abs(ratio - 1) < 2e-3       # remainder is of higher order in exchange
    assert abs(hybrid_spin / (weak * kappa * K12 * rho / gap) - 1) < 2e-3
    weak_results.append((rho, ratio))
assert weak_results[-1][0] < 0 and fraction < 0

# Interchanging the two exchange integrals must reverse the sign.
K_swapped = X @ K_ao[::-1, ::-1] @ X
swapped = diagonalize([[0.0]], 1, weak, K=K_swapped)[0] / weak
assert swapped > 0 and abs(swapped / fraction + 1) < 2e-3

# ---------- contact coupling in Gaussian units ----------
g_e = abs(const.physical_constants['electron g factor'][0])
g_p = const.physical_constants['proton g factor'][0]
mu_B_si = const.physical_constants['Bohr magneton'][0]
mu_N_si = const.physical_constants['nuclear magneton'][0]
a0_si = const.physical_constants['Bohr radius'][0]
mu_B, mu_N = mu_B_si * 1e3, mu_N_si * 1e3        # erg/G
density_cgs = s_R**2 / (a0_si * 100)**3         # cm^-3
A_erg = 8 * np.pi / 3 * g_e * mu_B * g_p * mu_N * density_cgs
A_MHz = A_erg / (const.h * 1e7) / 1e6
A_si = (2 / 3 * const.mu_0 * g_e * mu_B_si * g_p * mu_N_si
        * s_R**2 / a0_si**3 / const.h / 1e6)
assert abs(A_MHz / A_si - 1) < 1e-7
Q_MHz = A_MHz * fraction
Q_gauss = A_erg * fraction / (g_e * mu_B)

# ---------- worked example ----------
print(f"carbon Slater exponent     {zeta_c:.2f} 1/bohr")
print(f"hydrogen Slater exponent   {zeta_h:.2f} 1/bohr")
print(f"C-H distance               {bond_length:.2f} bohr")
print(f"bond hopping t             {hop:.2f} eV")
print(f"bond repulsion U           {repulsion:.2f} eV")
print(f"overlap S                  {S:.4f}")
print(f"exchange K_h               {K_h:.4f} eV")
print(f"K_h by radial quadrature   {K_h_radial:.4f} eV")
print(f"exchange K_s               {K_s:.4f} eV")
print(f"exchange K12               {K12:.4f} eV")
print(f"h(R)^2/s(R)^2              {h_R**2 / s_R**2:.4f}")
print(f"triplet energy Delta_T     {gap:.4f} eV")
print(f"natural amplitudes         {c_nat[0]:.4f} {c_nat[1]:.4f} (overall sign free)")
print(f"pair factor kappa          {kappa:.4f}")
print(f"A_H                        {A_MHz:.2f} MHz")
print(f"contact fraction Q/A_H     {fraction:.5f}")
print(f"Q first order              {Q_MHz:.2f} MHz")
print(f"Q first order              {Q_gauss:.2f} G")
print(f"weak-exchange scale        {weak:.1e}")
print(f"pi hopping                 {pi_hop:.2f} eV")
print("pi repulsion, 3-site case  %.2f eV" % cases[-1][2])
print("Weak exchange: rho, diagonalization/first-order law")
for label, (rho, ratio) in zip(("one site", "offset +3 eV", "offset 0 eV",
                                "offset -3 eV", "three sites"), weak_results):
    print(f"  {label:13s} {rho:9.5f} {ratio:.6f}")
print(f"swapped K: contact/A_H     {swapped:.5f} per unit scale")
print("One pi site: exchange scale, contact/(scale*first order)")
for scale in (0.01, 0.1, 0.5, 1.0):
    value = diagonalize([[0.0]], 1, scale)[0]
    print(f"  {scale:.2f} {value / (scale * fraction):.4f}")
print("Full exchange, three electrons: rho, a (MHz), a/rho (MHz)")
for matrix, count, u_pi in cases[:-1]:
    contact, rho, hybrid_spin = diagonalize(matrix, count, 1.0)
    assert contact < 0 < hybrid_spin
    print(f"  {rho:.4f} {A_MHz * contact:.2f} {A_MHz * contact / rho:.2f}")
print("success")
```

It prints:

```
carbon Slater exponent     1.60 1/bohr
hydrogen Slater exponent   1.00 1/bohr
C-H distance               2.00 bohr
bond hopping t             8.00 eV
bond repulsion U           8.00 eV
overlap S                  0.7329
exchange K_h               1.7776 eV
K_h by radial quadrature   1.7776 eV
exchange K_s               0.7737 eV
exchange K12               0.7378 eV
h(R)^2/s(R)^2              0.0921
triplet energy Delta_T     12.4924 eV
natural amplitudes         -0.9925 0.1222 (overall sign free)
pair factor kappa          1.2425
A_H                        1422.81 MHz
contact fraction Q/A_H     -0.09792
Q first order              -139.32 MHz
Q first order              -49.71 G
weak-exchange scale        1.0e-04
pi hopping                 2.50 eV
pi repulsion, 3-site case  5.00 eV
Weak exchange: rho, diagonalization/first-order law
  one site        1.00000 0.999972
  offset +3 eV    0.75726 0.999975
  offset 0 eV     0.50001 0.999977
  offset -3 eV    0.24276 0.999980
  three sites    -0.15829 0.999979
swapped K: contact/A_H     0.09792 per unit scale
One pi site: exchange scale, contact/(scale*first order)
  0.01 0.9972
  0.10 0.9727
  0.50 0.8743
  1.00 0.7719
Full exchange, three electrons: rho, a (MHz), a/rho (MHz)
  0.9941 -107.53 -108.17
  0.8231 -90.39 -109.82
  0.6239 -69.39 -111.21
  0.3369 -38.29 -113.64
success
```
